**Raw and T²-corrected Arrhenius plots of trap emission**

For a temperature-independent capture cross-section σ, the emission rate is e = γσT² exp(−E/kT), where E is the activation energy, T the temperature, k the Boltzmann constant, and γ the product of mean speed and effective density of states divided by T². A plot of ln e against 1/kT then gives E + 2kT, while a plot of ln(e/T²) gives E. The program computes e by direct numerical integration over ellipsoidal silicon valleys and asserts that it agrees with the closed formula, the local slope and the mean energy 2kT of emitted electrons. It finds seven simulated spectroscopy peaks and asserts that the corrected fit recovers E and that the raw fit exceeds it by the predicted amount. The output shows 0.490 eV from the raw plot and 0.450 eV from the corrected one, for a model trap with E = 0.450 eV. Using the raw energy in the correct rate law makes the cross-section 7.4 times too large. Further assertions cover cross-sections that vary as a power of T, a capture barrier, and a level whose depth changes with temperature. The program also sizes non-parabolicity, field effects and a thermometer offset for the same example.

## Program and output

```python
"""
Result under test: for thermal emission from a trap with constant capture
cross-section sigma, e = gamma*sigma*T^2*exp(-E/kT). A plot of ln(e) against
1/kT gives E + 2kT; a plot of ln(e/T^2) gives E.
Symbols: E activation energy (eV), T temperature (K), e emission rate (1/s),
gamma = (mean speed)*(effective density of states)/T^2,
t1, t2 sampling times of the transient, k Boltzmann constant (eV/K).
Rates are computed by a direct sum over ellipsoidal silicon valleys.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

q, hbar, m0 = const.e, const.hbar, const.m_e
k = const.k / q
E_TRAP = 0.45            # eV
SIGMA = 1e-19            # m^2
M_L, M_T = 0.916, 0.19   # valley masses in units of m0
VALLEYS = 6
ALPHA = 0.5              # 1/eV, rough non-parabolicity of silicon


def make_band(alpha):
    """Quadrature over k space: state weights, speeds (m/s), energies (eV)."""
    x, w = np.polynomial.legendre.leggauss(80)
    x, w = (x + 1) / 2, w / 2
    kl_max = np.sqrt(2 * M_L * m0 * q) / hbar
    kt_max = np.sqrt(2 * M_T * m0 * q) / hbar
    kl, kt = np.meshgrid(x * kl_max, x * kt_max, indexing="ij")
    weight = np.outer(w * kl_max, w * kt_max) * 2 * 2 * np.pi * kt
    weight *= 2 * VALLEYS / (2 * np.pi) ** 3
    parabolic = hbar**2 * (kl**2 / M_L + kt**2 / M_T) / (2 * m0 * q)
    # this form solves energy*(1+alpha*energy)=parabolic, also at alpha=0
    energy = 2 * parabolic / (1 + np.sqrt(1 + 4 * alpha * parabolic))
    speed = hbar / m0 * np.sqrt((kl / M_L) ** 2 + (kt / M_T) ** 2)
    return weight, speed / (1 + 2 * alpha * energy), energy


PARABOLIC = make_band(0.0)
NONPARABOLIC = make_band(ALPHA)


def emission(T, band=PARABOLIC):
    weight, speed, energy = band
    total = np.sum(weight * speed * np.exp(-energy / (k * T)))
    return SIGMA * total * np.exp(-E_TRAP / (k * T))


t1 = np.array([0.5, 1, 2, 5, 10, 20, 50]) * 1e-3
t2 = 10 * t1
window_rate = np.log(t2 / t1) / (t2 - t1)


def peak_temperatures(factor=lambda T: 1.0, band=PARABOLIC):
    """Maximize the two-time signal over temperature for every window."""
    def rate(T):
        return emission(T, band) * factor(T)
    grid = np.arange(160.0, 321.0, 4.0)
    grid_rate = np.array([rate(T) for T in grid])
    peaks = []
    for a, b in zip(t1, t2):
        signal = np.exp(-grid_rate * a) - np.exp(-grid_rate * b)
        start = grid[np.argmax(signal)]
        found = minimize_scalar(
            lambda T: np.exp(-rate(T) * b) - np.exp(-rate(T) * a),
            bounds=(start - 4, start + 4), method="bounded",
            options={"xatol": 1e-7})
        peaks.append(found.x)
    return np.array(peaks)


def fit(T, values):
    slope, intercept = np.polyfit(1 / (k * T), np.log(values), 1)
    return -slope, intercept


def both_energies(T):
    return fit(T, window_rate)[0], fit(T, window_rate / T**2)[0]


# Closed form of the prefactor against the direct sum over band states
inverse_root_mass = quad(
    lambda u: np.sqrt(u**2 / M_L + (1 - u**2) / M_T), 0, 1)[0]
speed_mass = 1 / inverse_root_mass**2
conductivity_mass = 3 / (1 / M_L + 2 / M_T)
dos_mass = (M_L * M_T**2) ** (1 / 3)


def mean_speed(T):
    return np.sqrt(8 * k * q * T / (np.pi * speed_mass * m0))


def density_of_states(T):
    return 2 * VALLEYS * (dos_mass * m0 * k * q * T
                          / (2 * np.pi * hbar**2)) ** 1.5


gamma = mean_speed(1.0) * density_of_states(1.0)
for T in (180.0, 230.0, 300.0):
    formula = gamma * SIGMA * T**2 * np.exp(-E_TRAP / (k * T))
    assert abs(emission(T) / formula - 1) < 1e-5

# Local slope and mean kinetic energies
T0, dT = 230.0, 0.05
local_energy = k * T0**2 * np.log(
    emission(T0 + dT) / emission(T0 - dT)) / (2 * dT)
assert abs(local_energy - E_TRAP - 2 * k * T0) < 1e-5
weight, speed, energy = PARABOLIC
resident = weight * np.exp(-energy / (k * T0))
mean_resident = np.sum(resident * energy) / np.sum(resident)
mean_emitted = np.sum(resident * speed * energy) / np.sum(resident * speed)
assert abs(mean_resident / (k * T0) - 1.5) < 1e-4
assert abs(mean_emitted / (k * T0) - 2.0) < 1e-4

# Simulated spectroscopy and the two plots
T_peak = peak_temperatures()
for T, expected in zip(T_peak, window_rate):
    assert abs(emission(T) / expected - 1) < 1e-4
E_raw, raw_intercept = fit(T_peak, window_rate)
E_cor, cor_intercept = fit(T_peak, window_rate / T_peak**2)
T_eff = (E_raw - E_cor) / (2 * k)
T_harm = 1 / np.mean(1 / T_peak)
assert abs(E_cor - E_TRAP) < 1e-5
assert abs(E_raw - E_TRAP - 2 * k * T_harm) < 3e-4
assert T_peak.min() < T_eff < T_peak.max()
ends = [0, -1]
E_two_points = fit(T_peak[ends], window_rate[ends])[0]
Ta, Tb = T_peak[-1], T_peak[0]
T_two = Ta * Tb * np.log(Tb / Ta) / (Tb - Ta)
assert abs(E_two_points - E_TRAP - 2 * k * T_two) < 1e-5

# Hidden curvature, cross-section error, extrapolation error
residual = np.log(window_rate) - raw_intercept + E_raw / (k * T_peak)
max_residual = np.max(np.abs(residual))
rate_change_tenth_K = 0.1 * local_energy / (k * T0**2)
assert max_residual < rate_change_tenth_K
sigma_cor = np.exp(cor_intercept) / gamma
sigma_raw = np.exp(np.mean(np.log(window_rate / (gamma * T_peak**2))
                           + E_raw / (k * T_peak)))
assert abs(sigma_cor / SIGMA - 1) < 1e-3
assert abs(sigma_raw / SIGMA / np.exp(2) - 1) < 0.02
raw_300 = np.exp(raw_intercept - E_raw / (k * 300))
extrapolation = raw_300 / emission(300.0)
ratio = T_eff / 300
assert abs(extrapolation - np.exp(2 * (1 - ratio + np.log(ratio)))) < 0.01

# Cross-sections that vary with temperature
power_results = []
for m in (1, 2, 3):
    T_m = peak_temperatures(lambda T: (T / T_harm) ** (-m))
    raw, cor = both_energies(T_m)
    thermal = k / np.mean(1 / T_m)
    assert abs(raw - E_TRAP - (2 - m) * thermal) < 3e-4
    assert abs(cor - E_TRAP + m * thermal) < 4e-4
    power_results.append((m, raw, cor))
BARRIER = 0.05
T_b = peak_temperatures(
    lambda T: np.exp(-BARRIER / k * (1 / T - 1 / T_harm)))
E_barrier = both_energies(T_b)[1]
assert abs(E_barrier - E_TRAP - BARRIER) < 1e-5


# A level fixed to the valence band: its depth follows the silicon gap
def gap(T):
    return 1.17 - 4.73e-4 * T**2 / (T + 636)


T_g = peak_temperatures(
    lambda T: np.exp(-(gap(T) - gap(T_harm)) / (k * T)))
E_enthalpy = both_energies(T_g)[1]
gap_slope = (gap(T_harm + 0.1) - gap(T_harm - 0.1)) / 0.2
assert abs(E_enthalpy - (E_TRAP - T_harm * gap_slope)) < 1e-3

# Sizes of other neglected effects
T_n = peak_temperatures(band=NONPARABOLIC)
shift_nonparabolic = both_energies(T_n)[1] - E_TRAP
kT = k * T_harm
assert abs(shift_nonparabolic
           - 2 * ALPHA * kT**2 / (1 + 2 * ALPHA * kT)) < 2e-5
DONORS, BENDING = 1e21, 3.0          # m^-3, V
permittivity = 11.7 * const.epsilon_0
field = np.sqrt(2 * q * DONORS * BENDING / permittivity)


def tunnel_exponent(T):
    """Phonon-assisted tunnelling: ln of rate enhancement.

    Simplified estimate with the time hbar/2kT alone. Weak-coupling theory
    adds the defect's own tunnelling time, which makes the shift larger.
    """
    time = hbar / (2 * k * q * T)
    return (q * field) ** 2 * time**3 / (3 * conductivity_mass * m0 * hbar)


T_f = peak_temperatures(lambda T: np.exp(tunnel_exponent(T)))
shift_tunnel = both_energies(T_f)[1] - E_TRAP
assert abs(shift_tunnel + 3 * kT * tunnel_exponent(T_harm)) < 2e-4
coulomb_lowering = np.sqrt(q * field / (np.pi * permittivity))
shift_offset = both_energies(T_peak + 1.0)[1] - E_TRAP
filling = DONORS / density_of_states(T_peak.min())
assert filling < 1e-3

print(f"trap energy E = {E_TRAP:.3f} eV")
print(f"cross-section = {SIGMA*1e4:.2e} cm2")
print(f"valley masses = {M_L:.3f}, {M_T:.3f} m0")
print(f"mass for mean speed = {speed_mass:.4f} m0")
print(f"conductivity mass = {conductivity_mass:.4f} m0")
print(f"density-of-states mass, one valley = {dos_mass:.4f} m0")
print(f"mean speed at 230 K = {mean_speed(T0)*100:.3e} cm/s")
print(f"Nc at 230 K = {density_of_states(T0)*1e-6:.3e} cm^-3")
print(f"gamma = {gamma*1e-4:.3e} cm^-2 s^-1 K^-2")
print(f"kT at 230 K = {k*T0*1e3:.2f} meV")
print(f"local raw energy at 230 K = {local_energy:.4f} eV")
print(f"mean energy, resident = {mean_resident/(k*T0):.4f} kT")
print(f"mean energy, emitted = {mean_emitted/(k*T0):.4f} kT")
print("t1 (ms), t2 (ms), rate (1/s), peak T (K):")
for a, b, r, T in zip(t1, t2, window_rate, T_peak):
    print(f"  {a*1e3:5.1f} {b*1e3:6.1f} {r:9.3f} {T:8.2f}")
print(f"raw plot energy = {E_raw:.4f} eV")
print(f"corrected plot energy = {E_cor:.4f} eV")
print(f"excess = {(E_raw-E_cor)*1e3:.2f} meV")
print(f"relative excess = {(E_raw/E_cor-1)*100:.2f} %")
print(f"T_eff of fit = {T_eff:.2f} K")
print(f"harmonic mean T = {T_harm:.2f} K")
print(f"two end points: energy = {E_two_points:.4f} eV")
print(f"two end points: T_eff = {T_two:.2f} K")
print(f"largest raw residual in ln e = {max_residual:.5f}")
print(f"change of ln e for 0.1 K = {rate_change_tenth_K:.5f}")
print(f"corrected cross-section = {sigma_cor*1e4:.3e} cm2")
print(f"cross-section with raw energy = {sigma_raw*1e4:.3e} cm2")
print(f"its error factor = {sigma_raw/SIGMA:.3f}")
print(f"true rate at 300 K = {emission(300.0):.4e} 1/s")
print(f"raw line at 300 K = {raw_300:.4e} 1/s")
print(f"raw line / true rate at 300 K = {extrapolation:.4f}")
for m, raw, cor in power_results:
    print(f"sigma ~ T^-{m}: raw {raw:.4f}, corrected {cor:.4f} eV")
print(f"capture barrier B = {BARRIER:.3f} eV")
print(f"corrected energy with barrier = {E_barrier:.4f} eV")
print(f"gap slope at mean T = {gap_slope*1e3:.4f} meV/K")
print(f"level tied to valence band: fit = {E_enthalpy:.4f} eV")
print(f"non-parabolicity alpha = {ALPHA:.2f} 1/eV")
print(f"non-parabolic shift = {shift_nonparabolic*1e3:.3f} meV")
print(f"donors = {DONORS*1e-6:.1e} cm^-3, bending = {BENDING:.1f} V")
print(f"maximum field = {field*1e-8:.4f} MV/cm")
print(f"tunnelling shift = {shift_tunnel*1e3:.3f} meV")
print(f"largest Coulomb lowering if donor-like = {coulomb_lowering*1e3:.1f} meV")
print(f"shift if thermometer reads 1 K high = {shift_offset*1e3:.2f} meV")
print(f"band filling n/Nc in neutral region = {filling:.2e}")
print("finished without a failed check")
```

It prints:

```
trap energy E = 0.450 eV
cross-section = 1.00e-15 cm2
valley masses = 0.916, 0.190 m0
mass for mean speed = 0.2665 m0
conductivity mass = 0.2582 m0
density-of-states mass, one valley = 0.3210 m0
mean speed at 230 K = 1.825e+07 cm/s
Nc at 230 K = 1.838e+19 cm^-3
gamma = 6.341e+21 cm^-2 s^-1 K^-2
kT at 230 K = 19.82 meV
local raw energy at 230 K = 0.4896 eV
mean energy, resident = 1.5000 kT
mean energy, emitted = 2.0000 kT
t1 (ms), t2 (ms), rate (1/s), peak T (K):
    0.5    5.0   511.686   254.67
    1.0   10.0   255.843   247.05
    2.0   20.0   127.921   239.86
    5.0   50.0    51.169   230.94
   10.0  100.0    25.584   224.61
   20.0  200.0    12.792   218.60
   50.0  500.0     5.117   211.12
raw plot energy = 0.4899 eV
corrected plot energy = 0.4500 eV
excess = 39.92 meV
relative excess = 8.87 %
T_eff of fit = 231.65 K
harmonic mean T = 231.51 K
two end points: energy = 0.4899 eV
two end points: T_eff = 231.54 K
largest raw residual in ln e = 0.00499
change of ln e for 0.1 K = 0.01074
corrected cross-section = 1.000e-15 cm2
cross-section with raw energy = 7.398e-15 cm2
its error factor = 7.398
true rate at 300 K = 1.5730e+04 1/s
raw line at 300 K = 1.4850e+04 1/s
raw line / true rate at 300 K = 0.9441
sigma ~ T^-1: raw 0.4700, corrected 0.4300 eV
sigma ~ T^-2: raw 0.4500, corrected 0.4101 eV
sigma ~ T^-3: raw 0.4300, corrected 0.3901 eV
capture barrier B = 0.050 eV
corrected energy with barrier = 0.5000 eV
gap slope at mean T = -0.2188 meV/K
level tied to valence band: fit = 0.5007 eV
non-parabolicity alpha = 0.50 1/eV
non-parabolic shift = 0.391 meV
donors = 1.0e+15 cm^-3, bending = 3.0 V
maximum field = 0.0305 MV/cm
tunnelling shift = -0.866 meV
largest Coulomb lowering if donor-like = 38.7 meV
shift if thermometer reads 1 K high = 4.08 meV
band filling n/Nc in neutral region = 6.19e-05
finished without a failed check
```
